# Steady-state NOE in three collinear spins: where does it vanish?: verification in Python

```python
"""Steady-state NOE in a three-proton chain A-B-C, with C saturated and A observed.
Result under test: in extreme narrowing, without leakage, the enhancement a of A
vanishes when r_AC^6 = 2 (r_AB^6 + r_BC^6). On a line, x = r_AB/r_AC obeys
t^3 + 15 t^2 + 15 t - 15 = 0 with t = (2x-1)^2.
Symbols: rho = auto-relaxation rate, sigma = cross-relaxation rate,
k = gamma^4 hbar^2 tau_c (Gaussian), a and b = fractional enhancements of A and B.
Independent road: populations of all eight spin states, with rates from the explicit
dipolar Hamiltonian averaged over rotations, cross-correlation included.
Reduced units in the tests: k = 1 and tau_c = 1."""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

# ---------- formulas derived from the Solomon equations ----------
def solomon_matrix(r_ab, r_bc, r_ac, k=1.0, leak=(0.0, 0.0, 0.0)):
    ab, bc, ac = k / r_ab**6, k / r_bc**6, k / r_ac**6
    return np.array([[ab + ac + leak[0], ab / 2, ac / 2],
                     [ab / 2, ab + bc + leak[1], bc / 2],
                     [ac / 2, bc / 2, ac + bc + leak[2]]])

def enhancements(R):
    det = R[0, 0] * R[1, 1] - R[0, 1]**2
    a = (R[0, 2] * R[1, 1] - R[0, 1] * R[1, 2]) / det
    b = (R[1, 2] * R[0, 0] - R[0, 1] * R[0, 2]) / det
    return a, b

def line_enhancement(x, leak=(0.0, 0.0, 0.0)):
    return enhancements(solomon_matrix(x, 1 - x, 1.0, leak=leak))[0]

# ---------- eight-level model from the dipolar Hamiltonian ----------
pauli_half = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]

def embed(op, site):
    factors = [np.eye(2)] * 3
    factors[site] = op
    return np.kron(np.kron(factors[0], factors[1]), factors[2])

spin = [[embed(op, i) for op in pauli_half] for i in range(3)]
pairs = [(0, 1), (1, 2), (0, 2)]
products = {(i, j): np.array([[spin[i][p] @ spin[j][q] for q in range(3)]
                            for p in range(3)]) for i, j in pairs}
z = [np.real(np.diag(spin[i][2])) for i in range(3)]
flips = [np.real(2 * spin[i][0]) for i in range(3)]
p_eq = z[0] + z[1] + z[2]
three_spin = z[0] * z[1] * z[2]

nodes, node_weights = np.polynomial.legendre.leggauss(6)
angles = 2 * np.pi * np.arange(8) / 8
euler, weights = [], []
for u, w in zip(nodes, node_weights):
    for first in angles:
        for last in angles:
            euler.append([first, np.arccos(u), last])
            weights.append(w / 2 / 64)
rotations = Rotation.from_euler('ZYZ', np.array(euler)).as_matrix()
weights = np.array(weights)

def population_matrix(positions, leak=(0.0, 0.0, 0.0)):
    H = np.zeros((len(weights), 8, 8), complex)
    for i, j in pairs:
        d = np.asarray(positions[j], float) - np.asarray(positions[i], float)
        r = np.linalg.norm(d)
        n = rotations @ (d / r)
        tensor = (np.eye(3) - 3 * n[:, :, None] * n[:, None, :]) / r**3
        H += np.tensordot(tensor, products[(i, j)], axes=([1, 2], [0, 1]))
    W = 2 * np.tensordot(weights, np.abs(H)**2, axes=1)
    for i in range(3):
        W = W + leak[i] / 2 * flips[i]
    np.fill_diagonal(W, 0.0)
    return W - np.diag(W.sum(axis=0))

def eight_level(positions, leak=(0.0, 0.0, 0.0)):
    """Enhancements of A and B when both C levels are equally populated."""
    M = population_matrix(positions, leak)
    sum_c = np.kron(np.eye(4), np.ones((1, 2)))
    K = sum_c @ M @ sum_c.T / 2
    q = np.linalg.solve(K + np.abs(K).max() * np.ones((4, 4)), sum_c @ M @ p_eq)
    p = sum_c.T @ q / 2
    return [z[i] @ p / (z[i] @ p_eq) - 1 for i in (0, 1)]

def on_line(x):
    return [[0, 0, 0], [0, 0, x], [0, 0, 1]]

def bent(theta):
    return [[1, 0, 0], [0, 0, 0], [np.cos(theta), np.sin(theta), 0]]

# Solomon rates and pair transition probabilities from the Hamiltonian
M = population_matrix(on_line(0.4))
R_levels = np.array([[-z[i] @ M @ z[j] / (z[j] @ z[j]) for j in range(3)]
                     for i in range(3)])
assert np.allclose(R_levels, solomon_matrix(0.4, 0.6, 1.0), rtol=1e-10)
far = population_matrix([[0, 0, 0], [0, 0, 1], [0, 0, 1e4]])
W0, W1, W2 = far[2, 4], far[0, 4], far[0, 6]
assert np.allclose([W1 / W0, W2 / W0], [1.5, 6.0], rtol=1e-8)

# enhancement formula on the line, with and without leakage
for x in (0.2, 0.5, 0.8):
    for leak in ((0, 0, 0), (3.0, 7.0, 0)):
        expected = enhancements(solomon_matrix(x, 1 - x, 1.0, leak=leak))
        assert np.allclose(eight_level(on_line(x), leak), expected, atol=1e-9)

# closed form of the null against root search in the eight-level model
t_null = 4 * np.sqrt(5) * np.cos(np.arccos(-2 / np.sqrt(5)) / 3) - 5
x_far = (1 + np.sqrt(t_null)) / 2
x_near = 1 - x_far
root_far = brentq(lambda x: eight_level(on_line(x))[0], 0.7, 0.95, xtol=1e-12)
root_near = brentq(lambda x: eight_level(on_line(x))[0], 0.05, 0.3, xtol=1e-12)
assert abs(root_far - x_far) < 1e-6 and abs(root_near - x_near) < 1e-6
t, y, s = sp.symbols('t y s')
centred = sp.expand(32 * (((1 + s) / 2)**6 + ((1 - s) / 2)**6 - sp.Rational(1, 2)))
cubic = t**3 + 15 * t**2 + 15 * t - 15
assert sp.expand(centred - cubic.subs(t, s**2)) == 0
assert sp.expand(cubic.subs(t, y - 5) - (y**3 - 60 * y + 160)) == 0

# signs on the whole line, for all three orders of the spins
for x in np.linspace(0.03, 0.97, 48):
    assert (eight_level(on_line(x))[0] < 0) == (x_near < x < x_far)
for x in (-2.0, -0.5, -0.2, 1.2, 1.5, 3.0):
    assert eight_level(on_line(x))[0] > 0

# cross-correlation: present, harmless at full saturation, harmful at partial
M = population_matrix(on_line(0.5))
cross = -three_spin @ M @ z[1] / np.sqrt((three_spin @ three_spin) * (z[1] @ z[1]))
assert abs(cross) > 1e-3 * abs(M).max()
R_half = solomon_matrix(0.5, 0.5, 1.0)

def driven(flip_rate):
    A = M + flip_rate * (flips[2] - np.eye(8))
    p = np.linalg.solve(A + 64 * np.ones((8, 8)), M @ p_eq)
    m = np.linalg.solve(R_half + np.diag([0, 0, 2 * flip_rate]), R_half @ np.ones(3))
    return z[0] @ p / (z[0] @ p_eq) - 1, m[0] - 1, three_spin @ p

full_levels, full_solomon, full_order = driven(64e6)
part_levels, part_solomon, part_order = driven(32.0)
assert abs(full_levels - full_solomon) < 1e-6 and abs(full_order) < 1e-6
assert abs(part_levels - part_solomon) > 1e-5 and abs(part_order) > 1e-5

# leakage on A leaves the null, leakage on B moves it
assert abs(eight_level(on_line(x_far), (5.0, 0, 0))[0]) < 1e-8
leak_equal = 30 * 2**6
assert abs(eight_level(on_line(0.5), (0, leak_equal, 0))[0]) < 1e-9
x_leaky = brentq(lambda x: eight_level(on_line(x), (0, leak_equal, 0))[0], 0.7, 0.95)
lhs = 2 * (x_leaky**6 + (1 - x_leaky)**6) + 2 * leak_equal * (x_leaky * (1 - x_leaky))**6
assert abs(lhs - 1) < 1e-7

# bent chain with equal neighbour distances
theta_null = 2 * np.arcsin(2**(-2 / 3))
theta_root = brentq(lambda th: eight_level(bent(th))[0], 1.0, 2.5, xtol=1e-12)
assert abs(theta_root - theta_null) < 1e-8

# ---------- worked example in Gaussian units ----------
# tau_c = 10 ps is assumed for every chain. A rigid molecule 16.5 A long tumbles more
# slowly in ordinary solvents, so extreme narrowing at 400 MHz is an idealization there.
gamma = const.value('proton gyromag. ratio') * 1e-4
hbar = const.hbar * 1e7
tau_c = 10e-12
k_cgs = gamma**4 * hbar**2 * tau_c
k = k_cgs * 1e48
omega_tau = 2 * np.pi * 400e6 * tau_c
J = [1 / (1 + (n * omega_tau)**2) for n in range(3)]
ratio = (6 * J[2] - J[0]) / (J[0] + 3 * J[1] + 6 * J[2])
assert abs(ratio - 0.5) < 2e-3

print(f"gamma = {gamma:.5e} rad/(s G); hbar = {hbar:.5e} erg s")
print(f"tau_c = {tau_c*1e12:.1f} ps; k = {k_cgs:.4e} cm^6/s = {k:.4f} A^6/s")
print(f"omega*tau_c at 400 MHz = {omega_tau:.4f}; sigma/rho there = {ratio:.5f}")
print(f"pair probabilities (units k/r^6): W0 {W0:.4f}, W1 {W1:.4f}, W2 {W2:.4f}")
print(f"t at null = {t_null:.6f}")
print(f"x at nulls, closed form: {x_near:.6f} and {x_far:.6f}")
print(f"x at nulls, eight levels: {root_near:.6f} and {root_far:.6f}")
print(f"2^(-1/6) = {2**(-1/6):.6f}; distance ratio at null = {x_far/x_near:.4f}")

def report(name, r_ab, r_bc):
    R = solomon_matrix(r_ab, r_bc, r_ab + r_bc, k)
    a, b = enhancements(R)
    direct, indirect = R[0, 2] / R[0, 0], -R[0, 1] * b / R[0, 0]
    assert abs(direct + indirect - a) < 1e-12
    settle = 1 / np.linalg.eigvalsh(R[:2, :2])[0]
    print(f"{name}: r_AB {r_ab:.3f}, r_BC {r_bc:.3f}, r_AC {r_ab+r_bc:.3f} A")
    print(f"  rho_A {R[0,0]:.4e}, rho_B {R[1,1]:.4e} 1/s")
    print(f"  sigma_AB {R[0,1]:.4e}, sigma_BC {R[1,2]:.4e}, sigma_AC {R[0,2]:.4e} 1/s")
    print(f"  direct {direct:+.4e}, indirect {indirect:+.4e}")
    print(f"  a = {a + 0.0:+.5f} (fraction), b = {b:+.5f} (fraction)")
    print(f"  slowest settling time = {settle:.4e} s = {settle/86400:.4e} days")
    return R, a

short = 1.80
R_null, a_null = report("Null, B near C", short * x_far / x_near, short)
assert abs(a_null) < 1e-9
leak_a = 0.01
print(f"  with leakage {leak_a:.2f} 1/s on A: direct part = "
      f"{R_null[0,2]/(R_null[0,0]+leak_a):.3e}")
R_mirror, a_mirror = report("Null, B near A", short, short * x_far / x_near)
assert abs(a_mirror) < 1e-9
spacing = 2.50
R_equal, a_equal = report("Equal spacing", spacing, spacing)
assert abs(a_equal - eight_level(on_line(0.5))[0]) < 1e-9
print(f"  leakage on B that cancels a = {30*k/spacing**6:.4f} 1/s")
print(f"  other nulls at that leakage, r_AC fixed: x = {1-x_leaky:.5f} and {x_leaky:.5f}")
print(f"Bend angle ABC at null, equal neighbours = {np.degrees(theta_null):.3f} deg")
print(f"  r_AC at that angle = {2*spacing*np.sin(theta_null/2):.4f} A")
best = minimize_scalar(line_enhancement, bounds=(0.3, 0.8), method='bounded')
print(f"Most negative a on the line = {best.fun:.5f} at x = {best.x:.4f}")
print("Enhancement of A along the line (x: a as fraction)")
for x in (0.05, 0.20, 0.35, 0.50, 0.65, 0.80, 0.95):
    print(f"  {x:.2f}: {line_enhancement(x):+.4e}")
print("Partial saturation, equal spacing, C flip rate 0.5 k/r_AB^6:")
print(f"  a with cross-correlation {part_levels:+.5f}, Solomon {part_solomon:+.5f}")
print(f"Full saturation: {full_levels:+.5f} and {full_solomon:+.5f}")
print("all assertions hold")
```

Running it gives:

```
gamma = 2.67522e+04 rad/(s G); hbar = 1.05457e-27 erg s
tau_c = 10.0 ps; k = 5.6963e-48 cm^6/s = 5.6963 A^6/s
omega*tau_c at 400 MHz = 0.0251; sigma/rho there = 0.49934
pair probabilities (units k/r^6): W0 0.1000, W1 0.1500, W2 0.6000
t at null = 0.611206
x at nulls, closed form: 0.109102 and 0.890898
x at nulls, eight levels: 0.109102 and 0.890898
2^(-1/6) = 0.890899; distance ratio at null = 8.1658
Null, B near C: r_AB 14.698, r_BC 1.800, r_AC 16.498 A
  rho_A 8.4736e-07, rho_B 1.6748e-01 1/s
  sigma_AB 2.8245e-07, sigma_BC 8.3739e-02, sigma_AC 1.4123e-07 1/s
  direct +1.6667e-01, indirect -1.6667e-01
  a = +0.00000 (fraction), b = +0.50000 (fraction)
  slowest settling time = 1.1801e+06 s = 1.3659e+01 days
  with leakage 0.01 1/s on A: direct part = 1.412e-05
Null, B near A: r_AB 1.800, r_BC 14.698, r_AC 16.498 A
  rho_A 1.6748e-01, rho_B 1.6748e-01 1/s
  sigma_AB 8.3739e-02, sigma_BC 2.8245e-07, sigma_AC 1.4123e-07 1/s
  direct +8.4326e-07, indirect -8.4326e-07
  a = +0.00000 (fraction), b = +0.00000 (fraction)
  slowest settling time = 1.1942e+01 s = 1.3822e-04 days
Equal spacing: r_AB 2.500, r_BC 2.500, r_AC 5.000 A
  rho_A 2.3697e-02, rho_B 4.6664e-02 1/s
  sigma_AB 1.1666e-02, sigma_BC 1.1666e-02, sigma_AC 1.8228e-04 1/s
  direct +7.6923e-03, indirect -1.3927e-01
  a = -0.13158 (fraction), b = +0.28289 (fraction)
  slowest settling time = 5.3162e+01 s = 6.1530e-04 days
  leakage on B that cancels a = 0.7000 1/s
  other nulls at that leakage, r_AC fixed: x = 0.10959 and 0.89041
Bend angle ABC at null, equal neighbours = 78.094 deg
  r_AC at that angle = 3.1498 A
Most negative a on the line = -0.20126 at x = 0.6043
Enhancement of A along the line (x: a as fraction)
  0.05: +3.3314e-09
  0.20: -3.8687e-05
  0.35: -6.6370e-03
  0.50: -1.3158e-01
  0.65: -1.9294e-01
  0.80: -9.4183e-02
  0.95: +6.7746e-02
Partial saturation, equal spacing, C flip rate 0.5 k/r_AB^6:
  a with cross-correlation -0.07219, Solomon -0.07017
Full saturation: -0.13158 and -0.13158
all assertions hold
```
